Metal Composition of Supercycle Films Grown by Atomic Layer Deposition

Before a film containing two or more metals is grown by atomic layer deposition, or a model of it is built for an electronic-structure calculation, someone has to decide how many cycles of each metal the recipe contains, or which composition the model cell should have for a given recipe. Both decisions rest on the same conversion between numbers of cycles and numbers of atoms. Counting cycles alone is not enough, because one cycle of one metal may deliver twice as many atoms as one cycle of another.

A cycle here means the complete sequence that deposits one metal: a dose of the metal precursor, a purge, a dose of the co-reactant that removes the remaining ligands, and a second purge. A supercycle is a fixed list of such cycles, repeated until the film is thick enough. Let the metals be numbered i = 1, …, K, and let n_i be the number of cycles of metal i in one supercycle. Let u_i be the number of atoms of metal i that one of its cycles adds per unit area of surface. This uptake is an average over an area large compared with atomic distances, so it need not correspond to a whole number of atomic layers. Its natural unit is nm⁻².

The quantity sought is the metal fraction x_i, the number of atoms of metal i divided by the number of all metal atoms in the film. Oxygen, nitrogen and impurities are not counted. The fraction is an average over the whole thickness, and it says nothing about whether the metals are mixed or lie in separate layers.

The first assumption is that each cycle adds one metal. The second is that the uptake u_i doesn't depend on which cycles came before. It then has the same value in the mixed film as in steady growth of the pure film of metal i, where every preceding cycle is of the same kind. This is what the absence of interactions between subcycles means. The third assumption is that metal once deposited stays: no later cycle etches it away or exchanges it for another metal.

Under these assumptions the composition follows from keeping a ledger. Number the cycles of one supercycle by k = 1, …, L, where L = Σ_j n_j, and let m(k) be the metal deposited in cycle k. The amount of metal i added in cycle k is

a_i(k) = u_i if m(k) = i, and a_i(k) = 0 otherwise.

Since nothing is removed later, the amount of metal i per area after one supercycle is the sum of these contributions:

N_i = Σ_k a_i(k).

Exactly n_i terms of the sum are different from zero, and the second assumption makes each of them equal to u_i. Therefore

N_i = n_i u_i.

The order of the cycles has dropped out, because a sum of equal terms doesn't depend on where in the list they stand. After M complete supercycles the film holds M N_i atoms of metal i per area, and the metal fraction is

x_i = M N_i / Σ_j M N_j.

The common factor M cancels, which leaves

x_i = n_i u_i / Σ_j n_j u_j.

The numerator is the metal's number of cycles times the atoms it adds per cycle, and the denominator is the total metal uptake of one supercycle. Summing over i gives Σ_i x_i = 1, as it must.

The derivation did not require the surface reactions to be saturated. It required the uptake to be repeatable. Saturation is valuable because it makes the uptake insensitive to small changes of dose, and so helps to make it repeatable. An unsaturated process with a well-controlled dose obeys the same rule, with the uptake that belongs to that dose, provided this uptake doesn't depend on the metal deposited before. Without saturation that condition is harder to meet, because a difference in how readily the precursor adsorbs on the two surfaces then changes the uptake.

The uptake is often obtained from a thickness measurement. Let g_i be the growth per cycle of the pure film, a length, and c_i the number of metal atoms per volume in that film. One cycle fills a volume g_i per unit area, so

u_i = g_i c_i.

The atom density follows from the mass density ρ_i. If a formula unit has mass m_i and contains ν_i metal atoms, there are ρ_i/m_i formula units per volume, and c_i = ν_i ρ_i/m_i. The density must be that of the deposited film, since a porous or amorphous film can hold fewer atoms per volume than the crystal.

Two simpler measures of composition can now be judged. For two metals A and B, the cycle fraction n_A/(n_A + n_B) equals the metal fraction if

n_A u_A / (n_A u_A + n_B u_B) = n_A / (n_A + n_B).

When both metals are present, n_A can be divided out. Cross-multiplication then gives

u_A (n_A + n_B) = n_A u_A + n_B u_B,

and subtracting n_A u_A from both sides leaves n_B u_A = n_B u_B, hence u_A = u_B. Cycle counting is therefore correct when the two uptakes are equal and not otherwise. The thickness fraction n_A g_A/(n_A g_A + n_B g_B) is treated in the same way. Writing t_i = n_i g_i for the nominal thickness contributed by each metal, so that N_i = t_i c_i, the condition is

t_A c_A / (t_A c_A + t_B c_B) = t_A / (t_A + t_B).

This is the previous equation with t in place of n and c in place of u, so it requires c_A = c_B. Equal growth per cycle is not sufficient for either measure to be right.

Consider two model metals with round parameters. Metal A has c_A = 40 nm⁻³ and g_A = 0.10 nm, and metal B has c_B = 25 nm⁻³ and g_B = 0.08 nm. Their uptakes are

u_A = 0.10 nm × 40 nm⁻³ = 4.0 nm⁻²,

u_B = 0.08 nm × 25 nm⁻³ = 2.0 nm⁻².

A supercycle of 2 cycles of A and 6 cycles of B adds

N_A = 2 × 4.0 nm⁻² = 8.0 nm⁻²,

N_B = 6 × 2.0 nm⁻² = 12.0 nm⁻²,

for a total of N = 20.0 nm⁻². The metal fraction of A is

x_A = 8.0/20.0 = 0.40.

The cycle fraction is 2/8 = 0.25. The nominal thicknesses are 0.20 nm and 0.48 nm, which give a thickness fraction of 0.20/0.68 = 0.29. Both fall below the metal fraction. The cycle fraction misses the larger uptake of A altogether. The thickness fraction takes account of its larger growth per cycle but not of its larger atom density.

To design a recipe, the rule has to be solved for the cycles. For two metals, x_B = 1 − x_A, and dividing the expression for x_A by that for x_B removes the common denominator:

x_A/(1 − x_A) = n_A u_A/(n_B u_B).

Multiplying by u_B/u_A gives the required cycle ratio,

n_A/n_B = x_A u_B / [(1 − x_A) u_A].

For equal amounts of the two model metals, x_A = 0.5 and the ratio is 2.0/4.0 = 0.5. The smallest recipe is one cycle of A and two of B. A search through films counted cycle by cycle, with up to eight cycles of each metal, found this recipe and its multiples and no others.

Cycles come in whole numbers, so with a limited supercycle length some target fractions can only be approximated. For a given number of B cycles, the lowest nonzero fraction of A is reached with a single cycle of A in the supercycle. For that case, let r = n_B u_B/u_A be the amount of B relative to that of A. Then

x_A = u_A/(u_A + n_B u_B) = 1/(1 + r).

For r much larger than 1 this becomes x_A ≈ 1/r = u_A/(n_B u_B), so the concentration falls inversely with the number of B cycles. The approximation is too large by a fraction (1/r)(1 + r) − 1 = 1/r of the true value. A lower concentration then requires more B cycles between successive A cycles, and the doped planes move further apart. A lower u_A would reduce the average concentration without increasing that distance.

The same ratio shows how errors in the uptakes affect the composition. Taking the logarithm gives

ln[x_A/(1 − x_A)] = ln(n_A/n_B) + ln u_A − ln u_B.

The derivative of the left side with respect to x_A is 1/x_A + 1/(1 − x_A) = 1/[x_A(1 − x_A)]. For small changes du_A and du_B at fixed cycle numbers, therefore,

dx_A = x_A(1 − x_A)(du_A/u_A − du_B/u_B).

A relative error common to both uptakes cancels to this order. Indeed it cancels in the original ratio whatever its size, so relative uptakes suffice for the composition. A small error in one uptake alone changes x_A by at most about a quarter of its relative size, since x_A(1 − x_A) is largest at x_A = 1/2.

The cancellation of M assumed that growth stopped at the end of a supercycle. Suppose instead that M ≥ 1 supercycles are complete and that amounts p_A and p_B have been added since. The fraction of A in this film is

X = (M N_A + p_A)/(M N + p_A + p_B), with N = N_A + N_B.

Subtract x_A = N_A/N and put both terms over the same denominator:

X − x_A = [M N_A + p_A − x_A(M N + p_A + p_B)]/(M N + p_A + p_B).

Because x_A N = N_A, the terms with M in the numerator cancel. Collecting the terms in p_A leaves

X − x_A = [p_A(1 − x_A) − p_B x_A]/(M N + p_A + p_B).

The unfinished part can't contain more of either metal than a complete supercycle, so 0 ≤ p_A ≤ N_A = x_A N and 0 ≤ p_B ≤ N_B = (1 − x_A)N. The numerator is largest for p_A = N_A and p_B = 0, where it equals N x_A(1 − x_A). It is smallest for p_A = 0 and p_B = N_B, where it equals −N x_A(1 − x_A). The denominator is at least M N. Hence

|X − x_A| ≤ x_A(1 − x_A)/M,

for any order of the cycles. In the example, after ten complete supercycles the bound is 0.40 × 0.60/10 = 0.024. The largest deviation found over all orders of the supercycle and all stopping points within the eleventh is 0.023. It belongs to a supercycle that starts with its two A cycles and a film stopped just after them, which contains 88 nm⁻² of A in a total of 208 nm⁻², a fraction of 0.423.

The start of growth on a foreign substrate can be handled by the same algebra. If the first cycles add more or less than their steady amounts, the film carries fixed surpluses s_A and s_B, negative for a deficit. Replacing p_A and p_B by s_A and s_B gives the deviation

[s_A(1 − x_A) − s_B x_A]/(M N + s_A + s_B).

This too falls as 1/M once M N is large compared with the surpluses. A composition error that fades with thickness in this way is compatible with independent subcycles in the bulk of the film.

An interaction between subcycles behaves differently, because it recurs in every supercycle. The simplest case is a memory of one cycle. Let the cycles of each metal stand together in one block. The first A cycle after B adds u_A + δ_A, the first B cycle after A adds u_B + δ_B, and every other cycle adds its pure-film amount. A negative δ_A would arise, for instance, if the surface left by B offered A fewer reactive sites. In steady growth each supercycle contains one change from B to A and one from A to B, so the amounts are N_A + δ_A and N_B + δ_B, and the fraction becomes

x_A′ = (N_A + δ_A)/(N + δ_A + δ_B).

The shift from the simple rule is found as before:

x_A′ − x_A = [N_A + δ_A − x_A(N + δ_A + δ_B)]/(N + δ_A + δ_B).

With N_A = x_A N this reduces to

x_A′ − x_A = [δ_A(1 − x_A) − δ_B x_A]/(N + δ_A + δ_B).

There is no factor M in the denominator, so growing a thicker film doesn't remove the shift. Longer blocks do reduce it. If both cycle numbers are multiplied by s, then N becomes sN while x_A, δ_A and δ_B stay the same, and the shift falls as 1/s for large s. The price is a coarser layering of the metals. This also provides a diagnosis: recipes with the same ratio n_A/n_B but different block lengths have the same composition after complete supercycles if the subcycles are independent, so a difference between such films, beyond measurement error and the effect of start-up, shows that they are not.

The converse inference is unsafe. The shift vanishes when δ_A(1 − x_A) = δ_B x_A. Multiplying by N turns this into δ_A N_B = δ_B N_A, or, for δ_B ≠ 0,

δ_A/δ_B = N_A/N_B.

An interaction that changes the amounts of both metals by the same factor leaves the composition unchanged. Independence is thus sufficient for the simple rule but not necessary, and agreement with the rule doesn't prove independence. Comparing the total uptake as well reveals a loss or gain shared by both metals, although changes that cancel within a block would still go unnoticed.

The model metals illustrate both cases. If the first A cycle after B loses 1.0 nm⁻² and B is unaffected, the supercycle holds 7.0 nm⁻² of A in a total of 19.0 nm⁻². The fraction of A is 0.368 instead of 0.400, and the formula for the shift gives the same change, −1.0 × 0.60/19.0 = −0.032. If instead δ_A = −0.8 nm⁻² and δ_B = −1.2 nm⁻², the amounts are 7.2 nm⁻² and 10.8 nm⁻². The fraction is 7.2/18.0 = 0.400, just as without interactions, but the total uptake has fallen from 20.0 to 18.0 nm⁻². A composition measurement alone would miss this loss of a tenth of the metal.

Removal of metal can produce the same composition as reduced uptake. If the first B cycle after A strips an amount e of A from the surface, the net amount of A per supercycle is N_A − e, which is the expression above with δ_A = −e. The composition and total uptake of the finished film can't tell the two mechanisms apart; that would take a measurement after the individual cycles.

The rule was also tested on a model in which the uptake is not prescribed but results from adsorption events. The surface is a square lattice of 10 000 sites with periodic edges. In each cycle the sites are visited in random order, and a precursor adsorbs wherever its site is not blocked. Its ligands then block nearby sites: the four nearest for metal A, all eight surrounding sites for B, and these eight plus the four sites two steps away along the lattice axes for C. When every site has been visited, no further precursor fits, and the co-reactant clears all ligands. Independence of the cycles is thus built into the model, but the number of atoms fluctuates from cycle to cycle. The test is whether average uptakes measured in pure films predict the composition of a mixed film grown separately.

Sixty cycles of each pure process gave 0.3638, 0.1869 and 0.1400 atoms per site for A, B and C. The larger the blocked neighbourhood, the smaller the uptake. A supercycle of 2 A, 3 B and 1 C cycles should then add 0.728, 0.561 and 0.140 atoms per site. The predicted fractions are 0.5095, 0.3925 and 0.0980. In a film of 60 supercycles, with the order of the cycles shuffled anew in each, the counted fractions were 0.5097, 0.3926 and 0.0977. The differences are at most 0.0003, well inside the allowance of 0.0015 made for the finite sample.

In a second version of the model, sites that received a B atom in the preceding cycle are inert to A, while B is not affected by A. Separate growth of one A cycle on a surface prepared by one B cycle gave δ_A = −0.0345 atoms per site, a loss of about 9% of the pure uptake of A. For a supercycle of 2 A cycles followed by 2 B cycles, the simple rule predicts a fraction of A of 0.661. With the correction the estimate is

x_A′ = (2 × 0.3638 − 0.0345)/(2 × 0.3638 + 2 × 0.1869 − 0.0345) ≈ 0.650.

The film itself gave 0.649. The simple rule is too high by about 0.012, far more than the sampling allowance, while the corrected rule agrees within it. One additional measured quantity is enough here because only A is affected and the memory in this model lasts for a single cycle. If a surface needed several cycles to recover, δ_A would have to be replaced by the sum of the changes over all affected A cycles in the block. This sum can depend on the lengths of both the A block and the B block, so it would have to be measured for the block lengths of the recipe.

The numerical output below lists the main values, some of them to more digits. For a real pair of processes, the uptakes of the two pure films fix the first estimate of the recipe. One mixed film, grown thick enough for the effect of start-up to be negligible and measured for both composition and total metal uptake, then shows whether that estimate needs correction.

Computed values

```
WORKED EXAMPLE (model metals A and B)
A: metal atoms per volume = 40.0 nm^-3
A: growth per cycle = 0.10 nm
A: cycles per supercycle = 2
A: uptake per cycle = 4.00 nm^-2
A: uptake per supercycle = 8.00 nm^-2
A: thickness per supercycle = 0.20 nm
B: metal atoms per volume = 25.0 nm^-3
B: growth per cycle = 0.08 nm
B: cycles per supercycle = 6
B: uptake per cycle = 2.00 nm^-2
B: uptake per supercycle = 12.00 nm^-2
B: thickness per supercycle = 0.48 nm
total metal uptake per supercycle = 20.00 nm^-2
metal fraction of A = 0.4000
cycle fraction of A = 0.2500
thickness fraction of A = 0.2941
target fraction of A = 0.50
required ratio n_A/n_B = 0.5000
smallest recipe found (n_A, n_B) = (1, 2)
complete supercycles before the stop = 10
largest deviation of fraction = 0.0231
bound on this deviation = 0.0240
shifting case: delta_A = -1.00 nm^-2, delta_B = 0.00 nm^-2
shifting case: fraction of A = 0.3684, total uptake = 19.00 nm^-2
balanced case: delta_A = -0.80 nm^-2, delta_B = -1.20 nm^-2
balanced case: fraction of A = 0.4000, total uptake = 18.00 nm^-2
LATTICE SIMULATION
lattice sites = 10000, supercycles = 60
A: cycles = 2, pure-film uptake = 0.3638 atoms per site
A: fraction counted = 0.5097, from rule = 0.5095
B: cycles = 3, pure-film uptake = 0.1869 atoms per site
B: fraction counted = 0.3926, from rule = 0.3925
C: cycles = 1, pure-film uptake = 0.1400 atoms per site
C: fraction counted = 0.0977, from rule = 0.0980
interacting film: supercycle of 2 A then 2 B cycles
delta_A from bilayers = -0.0345 atoms per site
fraction of A counted = 0.6491
fraction of A from simple rule = 0.6607
fraction of A from corrected rule = 0.6497
```
